# Appendix: Quantum of thermal conductance and the Pendry bound

## Conventions and statement

The model is a superconducting Al transmission line, assumed lossless and free of dispersion at all frequencies. It joins two Cu resistors whose resistance is assumed equal to the wave impedance $Z_0$ of the line at all frequencies. Resistor 1 has temperature $T_1$, resistor 2 has $T_2\le T_1$, and $J$ counts energy flow from 1 to 2 as positive. A channel is one mode for each direction of travel, with one polarisation or one spin.

One-way flows of energy are measured from the ground state. For fermions, the energy $\varepsilon$ is measured from the chemical potential $\mu$, which is the same in both contacts unless a bias is stated. The fermion band is assumed to extend to all $\varepsilon$. With $h=2\pi\hbar$, the statements to be derived are

$$J=\frac{\pi^2k_B^2}{6h}\,(T_1^2-T_2^2),\qquad \kappa_0(T)=\frac{\pi^2k_B^2T}{3h},\qquad \dot S^2\le\frac{\pi k_B^2}{3\hbar}\,J_\rightarrow .$$

The first two hold for a fully transmitted channel of bosons or fermions. In the third, $\dot S$ and $J_\rightarrow$ are the entropy and energy carried per unit time in one direction by any stationary state of the channel.

A fourth statement concerns a fermion channel with an energy filter. If it cools a contact at $T_c$ against a contact at $T_h\ge T_c$, the heat extracted per unit time obeys

$$J_c\le\frac{\pi^2k_B^2T_c^2}{12h}.$$

## Route 1: occupation of travelling modes

**Energy flow of bosons.** Let a stretch of line of length $\ell$ carry periodic modes. An interval $dk$ contains $\ell\,dk/2\pi$ modes of one direction. A mode with occupation $n$ carries the energy $\hbar\omega n$ past a point at the rate $v/\ell$, with $v=d\omega/dk$. The velocity cancels:

$$J_\rightarrow=\int\frac{dk}{2\pi}\,v\,\hbar\omega\,n=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,n(\omega).$$

A matched resistor absorbs every incoming wave and emits with the Bose occupation of its own temperature. With $x=\hbar\omega/k_BT$, the one-way flow is

$$J_T=\frac{(k_BT)^2}{h}\int_0^\infty\frac{x\,dx}{e^x-1}
=\frac{(k_BT)^2}{h}\sum_{m=1}^\infty\frac1{m^2}=\frac{\pi^2k_B^2T^2}{6h},$$

where the geometric series $1/(e^x-1)=\sum_m e^{-mx}$ was integrated term by term. The difference $J_{T_1}-J_{T_2}$ is the stated $J$, and $dJ_T/dT$ is $\kappa_0(T)$.

If the channel had a transmission $\mathcal T(\omega)\le1$, this factor would multiply $\hbar\omega(n_1-n_2)\ge0$ under the integral. The matched line therefore gives the largest flow for the given temperatures.

**Energy flow of fermions.** The same mode count gives $J=h^{-1}\int d\varepsilon\,\varepsilon\,(f_1-f_2)$ with Fermi functions $f_1,f_2$. Subtract the ground-state occupation $\theta(-\varepsilon)$ from each. For $\varepsilon<0$ the difference is $-(1-f)$, and $1-f(\varepsilon)=f(-\varepsilon)$, so holes carry as much energy as electrons:

$$J_T=\frac{2(k_BT)^2}{h}\int_0^\infty\frac{x\,dx}{e^x+1}
=\frac{2(k_BT)^2}{h}\,\frac{\pi^2}{12}=\frac{\pi^2k_B^2T^2}{6h}.$$

This is the bosonic value. At equal chemical potentials $\int d\varepsilon\,(f_1-f_2)=0$, so no particle current flows and the energy current is a heat current.

**Pendry bound.** By subadditivity, the entropy of a state is at most the sum of the entropies of its modes. A mode with mean occupation $n$ has entropy at most $k_B\sigma(n)$, where

$$\sigma_B=\ln(1+n)+n\ln(1+1/n),\qquad \sigma_F=-n\ln n-(1-n)\ln(1-n).$$

Both functions are concave. At the thermal occupation $n_T$ their slope is $\hbar\omega/k_BT$ for bosons and $\varepsilon/k_BT$ for fermions. A concave function lies below its tangent, so for bosons

$$\sigma(n)\le\sigma(n_T)+\frac{\hbar\omega}{k_BT}\,(n-n_T),$$

and for fermions the same holds with $\varepsilon$ in place of $\hbar\omega$. Multiplication by $k_B$ and integration over $d\omega/2\pi$ or $d\varepsilon/h$ give

$$\dot S\le\dot S_T+\frac{J_\rightarrow-J_T}{T}.$$

Choose $T$ such that $J_T=J_\rightarrow$. Then $\dot S\le\dot S_T$: at a given energy flow, the thermal state carries the most entropy.

For bosons $\sigma(n_T)=x/(e^x-1)-\ln(1-e^{-x})$. Integration by parts turns the logarithm into the first term, so the integral over $x$ is $2\times\pi^2/6$. For fermions $\sigma(n_T)$ is even in $x$ and equals $x/(e^x+1)+\ln(1+e^{-x})$. The same step gives $2\times2\times\pi^2/12$. In both cases

$$\dot S_T=\frac{\pi^2k_B^2T}{3h},\qquad
\frac{\dot S_T^2}{J_T}=\frac{2\pi^2k_B^2}{3h}=\frac{\pi k_B^2}{3\hbar},$$

which proves the bound and shows that thermal states reach it.

**Cooling by a filter.** Let $u=\mu_c-\mu_h$, measure $\varepsilon$ from $\mu_c$, and let the filter transmit with probability $\mathcal T(\varepsilon)$ between 0 and 1. The heat leaving the cold contact is

$$J_c=\frac1h\int_{-\infty}^{\infty}d\varepsilon\,\varepsilon\,\mathcal T(\varepsilon)\,[f_c-f_h],\qquad
f_h=\frac1{e^{(\varepsilon+u)/k_BT_h}+1}.$$

Take $u\ge0$. For $\varepsilon<0$ one has $(\varepsilon+u)/T_h\ge\varepsilon/T_c$, hence $f_h\le f_c$, and the integrand is not positive. For $\varepsilon>0$ the integrand is at most $\varepsilon f_c$. Therefore

$$J_c\le\frac1h\int_0^\infty d\varepsilon\,\varepsilon f_c=\frac{\pi^2k_B^2T_c^2}{12h}.$$

For $u<0$, exchange electrons and holes. The bound is approached with $\mathcal T=\theta(\varepsilon)$ and $u\to\infty$, because $f_h$ then vanishes throughout $\varepsilon>0$.

## Route 2: time correlations and thermodynamic inequalities

**Waves on the matched line.** Write the voltage and current as $V=V_++V_-$ and $I=(V_+-V_-)/Z_0$, with $V_+$ travelling from 1 to 2. Resistor 1 has a noise voltage $\xi_1$ and imposes $V=\xi_1-Z_0I$. Insertion gives $V_+=\xi_1/2$, whatever $V_-$ is. The statistics of $V_+$ are thus those of a circuit in equilibrium at $T_1$, and likewise $V_-$ belongs to $T_2$. The power is

$$J=\langle VI\rangle=\frac{\langle V_+^2\rangle-\langle V_-^2\rangle}{Z_0}.$$

**Commutator.** Let the line have inductance $l$ and capacitance $c$ per length, so that $v^2=1/lc$ and $Z_0^2=l/c$. With the flux $\phi$, $V=\partial_t\phi$ and $I=-\partial_x\phi/l$. The charge density $cV$ is conjugate to $\phi$, that is, $[\phi(x),cV(x')]=i\hbar\delta(x-x')$. This yields $[V(x),I(x')]=-i\hbar v^2\delta'(x-x')$. For $V_+=(V+Z_0I)/2$, a function of $t-x/v$, it follows at a fixed point that

$$[V_+(t),V_+(0)]=\frac{i\hbar Z_0}{2}\,\delta'(t).$$

**Thermal correlator.** Let $C(t)=\langle V_+(t)V_+(0)\rangle$ and $\beta=1/k_BT$. Equilibrium implies the Kubo–Martin–Schwinger (KMS) condition $\langle V_+(t-i\hbar\beta)V_+(0)\rangle=\langle V_+(0)V_+(t)\rangle$. The two orderings agree for real $t\ne0$, because the commutator vanishes there. Together they form one analytic function of period $i\hbar\beta$, with singularities at $t=0$ and its periodic images.

The commutator fixes the singularity. Since $(t-i0)^{-2}-(t+i0)^{-2}=-2\pi i\,\delta'(t)$, it is the double pole $-\hbar Z_0/(4\pi t^2)$. A function with these properties is

$$C(t)=-\frac{\hbar Z_0}{4\pi}\,\frac{a^2}{\sinh^2(at)},\qquad a=\frac{\pi k_BT}{\hbar}.$$

It is the only one that decays for $t\to\pm\infty$: the difference of two candidates is entire, periodic and bounded, hence constant by Liouville's theorem, and the decay makes the constant zero.

**Energy flow.** The ground-state correlator is the limit $T\to0$, which is $-\hbar Z_0/(4\pi t^2)$. Subtract it and let $t\to0$, using $a^2/\sinh^2(at)=1/t^2-a^2/3+\dots$:

$$J_T=\lim_{t\to0}\frac{C(t)-C_{T=0}(t)}{Z_0}=\frac{\hbar a^2}{12\pi}=\frac{\pi^2k_B^2T^2}{6h}.$$

The ground-state parts of $V_+^2$ and $V_-^2$ cancel in $J$, so the flow law and $\kappa_0=dJ_T/dT$ follow.

**Fermions.** At a fixed point of a one-way channel let $\{\psi(t),\psi^\dagger(0)\}=\delta(t)$, so that $\psi^\dagger\psi$ is the particle current and $\langle\psi^\dagger i\hbar\partial_t\psi\rangle$ the energy current from $\mu$. The KMS condition and the anticommutator now require that $G(t)=\langle\psi^\dagger(0)\psi(t)\rangle$ change sign under $t\to t+i\hbar\beta$ and have the simple pole $i/(2\pi t)$. The decaying solution is

$$G(t)=\frac{i}{2\pi}\,\frac{a}{\sinh(at)},\qquad G-G_{T=0}=-\frac{i a^2t}{12\pi}+\dots$$

Applying $i\hbar\,\partial_t$ at $t=0$ gives $J_T=\hbar a^2/(12\pi)$, as for bosons.

**Pendry bound.** Let the signal circulate on a ring with circulation time $\tau$, and take $\tau\to\infty$. An arbitrary state $\rho$ has energy $J_\rightarrow\tau$ and entropy $\dot S\tau$. Compare it with the thermal state $\rho_T$, whose partition function is $Z$ (for fermions, with energies from $\mu$). The relative entropy $\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_T)$ is not negative, hence

$$\dot S\le\frac{J_\rightarrow}{T}+\frac{k_B\ln Z}{\tau}.$$

From $\partial\ln Z/\partial T=J_T\tau/(k_BT^2)$, and with $\ln Z/\tau\to0$ for $T\to0$, one finds $k_B\ln Z/\tau=\pi^2k_B^2T/(6h)$. The inequality holds for each $T>0$. Its right side is smallest at $T=\sqrt{6hJ_\rightarrow}/(\pi k_B)$, where the two terms are equal:

$$\dot S\le2\sqrt{\frac{\pi^2k_B^2J_\rightarrow}{6h}}\quad\Longrightarrow\quad\dot S^2\le\frac{\pi k_B^2}{3\hbar}J_\rightarrow .$$

**Cooling by a filter.** An electron that passes elastically from the cold to the hot contact at energy $\varepsilon$ removes heat $\varepsilon$ from the first and delivers $\varepsilon+u$ to the second. The entropy changes by $(\varepsilon+u)/T_h-\varepsilon/T_c$. Electrons at different energies pass independently, so the second law applies at each energy.

- Cooling at $\varepsilon>0$ needs a net flow out of the cold contact, hence $u\ge\varepsilon(T_h/T_c-1)\ge0$.
- Cooling at $\varepsilon<0$ needs a net flow into it, hence $u\le\varepsilon(T_h/T_c-1)\le0$.

Both can be met together only for $u=0$ and $T_h=T_c$, where equilibrium leaves no flow. So one sign of $\varepsilon$ contributes to cooling. The function $G-G_{T=0}$ is $i$ times a real odd function of $t$, so its spectrum is real and odd in $\varepsilon$, and electrons and holes each carry $J_{T_c}/2$. Particles that return on the cooling side of $\mu_c$ bring heat back. Therefore $J_c\le J_{T_c}/2=\pi^2k_B^2T_c^2/(12h)$.

## Values for the model line

The coefficient $\kappa_0/T$ is 9.46 × 10⁻¹³ W/K². At 0.1 K this gives $\kappa_0=$ 9.46 × 10⁻¹⁴ W/K. Neither $Z_0$ nor the length of the line enters.

With $T_1=$ 0.15 K and $T_2=$ 0.1 K the line carries $J=$ 5.92 × 10⁻¹⁵ W. Since $T_1^2-T_2^2=(T_1+T_2)(T_1-T_2)$, this equals $\kappa_0$ at the mean temperature times the temperature difference.

A one-way signal of power 10⁻¹⁵ W carries an entropy of at most 3.15 × 10⁹ $k_B$ per second. A filtered fermion channel extracts at most 2.37 × 10⁻¹⁵ W from a contact at 0.1 K.

The premise of an unlimited band can be relaxed in Route 1. If the line passes waves only below an assumed cut-off of 10 GHz, the integral over $x$ ends at $x_c=hf_c/k_BT=$ 4.80 for $T=$ 0.1 K. The one-way thermal flow is then 97.1 percent of $J_T$.

## What each route assumes

**Route 1** assumes independent modes, Bose or Fermi occupation of the waves that leave each contact, and full transmission over the whole band. It does not need a constant velocity, since $v$ cancels. Its entropy bound rests on subadditivity and on the largest entropy of a mode at given mean occupation. Its cooling bound uses elastic transmission and the order of two Fermi functions.

**Route 2** assumes a dispersionless line with matched ends, canonical commutators or anticommutators, the KMS condition, and correlations that decay in time. It does not start from occupation functions. Its entropy bound rests on the positivity of relative entropy and on a thermal entropy per unit time that vanishes as $T\to0$. Its cooling bound uses elastic, independent transfers and the second law at each energy.

Both routes take stationary flows, and both cooling arguments require two contacts with $T_h\ge T_c$.